Transparent matching layer between a resist and an opaque absorbing underlayer

Statement

Light of vacuum wavelength λ travels at normal incidence through a resist of real index n₁ towards a transparent layer of real index n₂ and thickness d. Beneath the layer lies an opaque underlayer of complex index N₃ = n₃ + ik₃, with n₃ > 0 and k₃ > 0. The phase thickness of the layer is δ = 2πn₂d/λ. The reflection back into the resist vanishes if and only if n₃ ≠ n₁ and

n₂² = n₁n₃ − n₁k₃²/(n₁ − n₃),   (1)

tan δ = n₂(n₃ − n₁)/(n₁k₃).   (2)

Such a layer exists when the right side of (1) is positive. The thicknesses that satisfy (2) are then

dₘ = λ(δ₀ + mπ)/(2πn₂), m = 0, 1, 2, …, with δ₀ = π/2 − arctan[n₁k₃/(n₂(n₃ − n₁))],   (3)

where the arctangent lies between −π/2 and π/2. There are two cases.

Case A: n₃ > n₁, with any k₃ > 0. Then n₂ > n₁ and 0 < δ₀ < π/2, so the thinnest matching layer is thinner than the quarter wave λ/(4n₂).

Case B: n₃ < n₁ and k₃² < n₃(n₁ − n₃). Then n₂ < n₁ and π/2 < δ₀ < π, so the thinnest matching layer lies between a quarter wave and a half wave.

For all other n₃ and k₃ no single transparent layer cancels the reflection.

Premises and conventions

The media are linear, homogeneous, isotropic and nonmagnetic. Their interfaces are flat, parallel and free of surface currents. The z axis points downward into the stack: the resist lies at z < 0, the layer at 0 < z < d and the underlayer at z > d.

The light is a monochromatic plane wave at normal incidence, with time factor exp(−iωt). A downward wave in a medium of index N varies as exp(iqNz), where q = 2π/λ, so a positive imaginary part of N means absorption. With the opposite time factor every complex quantity is replaced by its conjugate, and the real relations (1) to (3) are unchanged.

The resist and the layer are lossless, with n₁ > 0 and n₂ > 0.

Opaque means that no wave returns from the depth of the underlayer, which is therefore treated as a half-space. A later section replaces this premise by a finite thickness and bounds the resulting reflection.

The reflection coefficient r is the ratio of the upward to the downward electric amplitude in the resist at z = 0, and the reflectance is R = |r|².

Proof

Step 1. Field equations and admittance.

Let E be the x component of the electric field. Let H be the y component of the magnetic field multiplied by the impedance of vacuum, so that E and H have the same unit. In a medium of index N, Maxwell's two curl equations reduce to

dE/dz = iqH, dH/dz = iqN²E.   (4)

Both fields are tangential to the interfaces and hence continuous across them. Substitution in (4) shows that a downward wave has H = NE and an upward wave has H = −NE. The time-averaged Poynting flux in the downward direction is a positive constant times Re(E*H), where the asterisk denotes the complex conjugate.

Define the admittance presented by the underlayer as Y = H(d)/E(d). The opaque underlayer carries a single downward wave, so Y = N₃. The next two steps are written for any Y with Re Y ≥ 0, because the general form is needed later.

Step 2. Transfer through the layer.

Inside the layer, the solution of (4) that takes the values E(d) and YE(d) at z = d is

E(z) = E(d)[cos φ + i(Y/n₂) sin φ],

H(z) = E(d)[Y cos φ + in₂ sin φ],

with φ = qn₂(z − d). Differentiation confirms both equations of (4). At the top of the layer φ = −δ, and therefore

E(0) = E(d)[cos δ − i(Y/n₂) sin δ], H(0) = E(d)[Y cos δ − in₂ sin δ].   (5)

Step 3. Reflection coefficient.

In the resist, with downward amplitude E₊,

E(z) = E₊[exp(iqn₁z) + r exp(−iqn₁z)], H(z) = n₁E₊[exp(iqn₁z) − r exp(−iqn₁z)].   (6)

At z = 0 this gives n₁E(0) + H(0) = 2n₁E₊ and n₁E(0) − H(0) = 2n₁rE₊. Divide the second relation by the first, insert (5) and collect the terms that contain Y. The result is

r = (a − Yb)/(a* + Yb*),   (7)

where

a = n₁ cos δ + in₂ sin δ, b = cos δ + i(n₁/n₂) sin δ.

The thickness of the resist and the medium above it do not appear in (7).

The denominator of (7) cannot vanish. The number b is not zero, because cos δ and sin δ do not vanish together, and Re(ab*) = n₁ cos²δ + n₁ sin²δ = n₁. A zero of the denominator would require Y = −a*/b*, whose real part is −n₁/|b|². This is negative, contrary to Re Y ≥ 0. For the opaque underlayer, r = 0 is therefore equivalent to

a = N₃b.   (8)

Step 4. Condition on the index.

The real and imaginary parts of a − N₃b = 0 are

(n₁ − n₃) cos δ + (n₁k₃/n₂) sin δ = 0,   (9)

−k₃ cos δ + (n₂ − n₁n₃/n₂) sin δ = 0.   (10)

These are two homogeneous linear equations for the pair cos δ, sin δ. The pair is not zero, so the determinant must vanish. Multiplied by n₂, this condition reads

(n₁ − n₃)(n₂² − n₁n₃) + n₁k₃² = 0.   (11)

For n₃ = n₁ it would demand n₁k₃² = 0, which contradicts k₃ > 0, so that case has no solution. For n₃ ≠ n₁, division by n₁ − n₃ gives (1).

Step 5. Condition on the thickness.

When (1) holds, the coefficient of sin δ in (10) equals n₁k₃²/[n₂(n₃ − n₁)]. Equation (10) is then equation (9) multiplied by k₃/(n₃ − n₁), and it suffices to solve (9). In (9), cos δ = 0 would force sin δ = 0, which is impossible. Division by cos δ is thus allowed and gives (2). Conversely, (1) and (2) imply (9) and (10), hence (8), hence r = 0. The two conditions are both necessary and sufficient.

To select the branch, write (2) as

cot δ = n₁k₃/[n₂(n₃ − n₁)].

The cotangent takes each real value once between 0 and π, and the angle in that interval with cotangent x is π/2 − arctan x. This is the δ₀ of (3). The cotangent has period π, so the other positive solutions are δ₀ + mπ, and successive matching thicknesses differ by λ/(2n₂). The sign of cot δ₀ is that of n₃ − n₁, which puts δ₀ below π/2 for n₃ > n₁ and above π/2 for n₃ < n₁.

Step 6. Existence of a real index.

Equation (1) can be written as

n₂² = n₁[n₃ + k₃²/(n₃ − n₁)].

For n₃ > n₁ both terms in the bracket are positive, which is case A. For n₃ < n₁ the bracket is positive if and only if k₃² < n₃(n₁ − n₃), which is case B. Subtracting n₁² from both sides gives

n₂² − n₁² = n₁[(n₃ − n₁)² + k₃²]/(n₃ − n₁).

Thus n₂ − n₁ has the sign of n₃ − n₁. This completes the proof.

Consequences of the design equations

As k₃ → 0 at fixed n₃ ≠ n₁, equations (1) and (3) give n₂² → n₁n₃ and δ₀ → π/2. The design becomes a quarter-wave layer whose index is the geometric mean of its neighbours.

For a given underlayer, the condition of case B is n₁ > n₃ + k₃²/n₃, and that of case A is n₁ < n₃. The resist indices that cannot be matched therefore fill the interval

n₃ ≤ n₁ ≤ n₃ + k₃²/n₃.   (12)

If the layer is further required to have n₂ ≥ 1, equation (1) tightens the condition of case B to

k₃² ≤ (n₁ − n₃)(n₃ − 1/n₁).   (13)

By (6), |E|² in the resist oscillates with period λ/(2n₁) between |E₊|²(1 − |r|)² and |E₊|²(1 + |r|)². In a resist at least one period thick, the ratio of maximum to minimum is

V = [(1 + |r|)/(1 − |r|)]².   (14)

The matching layer gives V = 1, so that |E|² is independent of depth in the resist.

Departure from the design thickness

Define the Fresnel coefficients of the upper and lower faces of the layer,

ρ = (n₁ − n₂)/(n₁ + n₂), σ = (n₂ − N₃)/(n₂ + N₃).

Both have modulus below 1, because n₁, n₂ and n₃ are positive. Writing the sine and cosine in a and b as exponentials gives

2n₂(a − N₃b) = (n₁ − n₂)(n₂ + N₃) exp(−iδ) + (n₁ + n₂)(n₂ − N₃) exp(iδ),

2n₂(a* + N₃b*) = (n₁ + n₂)(n₂ + N₃) exp(−iδ) + (n₁ − n₂)(n₂ − N₃) exp(iδ).

Divide both by (n₁ + n₂)(n₂ + N₃) exp(−iδ). Equation (7) with Y = N₃ becomes

r = [ρ + σ exp(2iδ)]/[1 + ρσ exp(2iδ)].   (15)

The zero of r requires σ exp(2iδ₀) = −ρ. The index (1) thus makes the two Fresnel coefficients equal in modulus, and the thickness (3) makes the two terms of the numerator opposite in phase.

Keep the index (1) and let the thickness vary, with ε = δ − δ₀ = 2πn₂(d − d₀)/λ. Then σ exp(2iδ) = −ρ exp(2iε), and

r = ρ[1 − exp(2iε)]/[1 − ρ² exp(2iε)].

The squared modulus of the numerator is 4ρ² sin²ε, and that of the denominator is (1 − ρ²)² + 4ρ² sin²ε. Hence

R = F sin²ε/(1 + F sin²ε), F = 4ρ²/(1 − ρ²)² = [(n₁² − n₂²)/(2n₁n₂)]².   (16)

The reflectance reaches its maximum F/(1 + F) a quarter wave away from each matching thickness. For a chosen limit R₁ below this maximum, R ≤ R₁ is equivalent to sin²ε ≤ R₁/[F(1 − R₁)]. The permitted thicknesses lie within ±Δd of a matching thickness, where

Δd = [λ/(2πn₂)] arcsin √(R₁/[F(1 − R₁)]).   (17)

Departure from the design index

For an arbitrary real n₂ > 0, put w = σ exp(2iδ) in (15). Since ρ is real, |1 + ρw|² − |ρ + w|² = (1 − ρ²)(1 − |σ|²), and so

1 − R = (1 − ρ²)(1 − |σ|²)/|1 + ρw|².

The thickness enters through the phase of w. The reflectance is least when the denominator takes its least value (1 − |ρ||σ|)², that is, when ρw is real and negative. For ρ > 0 this occurs at δ = (π − arg σ)/2, up to multiples of π. The identity (1 − |ρ||σ|)² − (1 − ρ²)(1 − |σ|²) = (|ρ| − |σ|)² then gives the least reflectance obtainable by choice of thickness:

R(min) = [(|ρ| − |σ|)/(1 − |ρ||σ|)]².   (18)

Underlayer of finite thickness

Let the layer satisfy (1) and (3), so that a = N₃b, but let the admittance Y beneath it differ from N₃. Equation (7) becomes r = (b/b*)(N₃ − Y)/(N₃* + Y). The first factor has modulus 1, so

|r| = |N₃ − Y|/|N₃* + Y|.   (19)

Now give the underlayer a thickness D and place it on a passive stack, meaning one into which the net flux is not negative. Let g be the ratio of the upward to the downward amplitude in the underlayer at its lower face. At its upper face that ratio is u = g exp(2iqN₃D), with modulus |g| exp(−4πk₃D/λ), and the admittance is Y = N₃(1 − u)/(1 + u). It follows that

N₃ − Y = 2N₃u/(1 + u), N₃* + Y = 2(n₃ − ik₃u)/(1 + u),

and (19) gives

|r| = |N₃||u|/|n₃ − ik₃u|.

Passivity bounds g. The flux at the lower face is proportional to

Re[(1 + g*)N₃(1 − g)] = n₃(1 − |g|²) + 2k₃ Im g.

This is not negative, and Im g ≤ |g|, so n₃|g|² − 2k₃|g| − n₃ ≤ 0. Therefore |g| cannot exceed the positive root of this quadratic, (k₃ + |N₃|)/n₃, and

|u| ≤ U, where U = [(k₃ + |N₃|)/n₃] exp(−4πk₃D/λ).

Take D large enough that U < 1 and k₃U < n₃. The triangle inequality gives |n₃ − ik₃u| ≥ n₃ − k₃U, and for every passive stack beneath the underlayer

R ≤ [|N₃|U/(n₃ − k₃U)]².   (20)

Numerical illustration

Consider a model of an ArF resist over a thick carbon hard mask at λ = 193 nm. The resist is lossless with an assumed index n₁ = 1.7, and the hard mask has an assumed index N₃ = 1.5 + 0.3i. All results below belong to this model.

Without a layer, (7) gives r = (n₁ − N₃)/(n₁ + N₃). The reflectance is 1.26 %, and by (14) the standing wave in the resist has V = 1.57.

Here n₃ < n₁, and k₃ is below the limit √[n₃(n₁ − n₃)] = 0.548, so case B applies. It is also below the limit 0.427 that (13) sets for n₂ ≥ 1. By (12), this hard mask could not be matched to a resist with an index from 1.5 to 1.56.

Equations (1) to (3) give

n₂² = 1.785, n₂ = 1.336,

tan δ₀ = −0.524, δ₀ = 2.659 rad,

d₀ = 61.1 nm.

The tangent is negative, and δ₀ lies between π/2 and π. The next matching thickness is d₁ = 133.4 nm. At either thickness R = 0 and V = 1.

In (16) the coefficient is F = 0.0592. For a limit R₁ = 0.1 %, equation (17) allows a thickness error of ±3.0 nm. A layer of the design index with the quarter-wave thickness 36.1 nm reflects 4.44 %, which is more than the uncoated hard mask does.

If the layer instead has an assumed index n₂ = 1.5, then ρ = 0.0625 and |σ| = 0.0995. The thinnest layer of least reflectance is 49.3 nm thick, and (18) gives R(min) = 0.139 %, with V = 1.16. This is below the uncoated value but above R₁, so no thickness of that layer meets the limit.

Finally, let the hard mask under the matched layer have an assumed thickness D = 300 nm. Then U = 0.00348, and (20) gives R ≤ 1.3 × 10⁻⁵. The reflectance stays below R₁ whatever passive stack lies beneath the hard mask.